# WKB leakage through SiO2 and HfO2 films of equal capacitance

## Question

I am comparing direct tunnelling through two gate insulators of equal capacitance: 10 Å of SiO2 and 51 Å of HfO2. The barriers are 3.1 eV and 1.4 eV, and the tunnelling masses are 0.42 and 0.17 electron masses.

I know that a WKB transmission falls as $e^{-2\kappa d}$, but I am stuck on three points. HfO2 has the lower barrier and the lighter mass, which both help tunnelling, while its greater thickness hinders it. Which side wins, and by how much? Is the ratio of the two exponentials already the ratio of the leakage currents? And does the answer hold at a gate voltage of about 1 V, which is not small compared with 1.4 eV?

## Answer

### What is held equal

I use atomic units in the algebra: $\hbar=e=m_e=1$ and $4\pi\varepsilon_0=1$. The capacitance per area of a film with relative permittivity $\varepsilon$ and thickness $d$ is
$$C=\frac{\varepsilon}{4\pi d}.$$
Equal capacitance therefore requires $\varepsilon_H/\varepsilon_S=d_H/d_S=5.1$, where $S$ and $H$ label SiO2 and HfO2. With the model value $\varepsilon_S=3.9$, HfO2 needs $\varepsilon_H=19.89$. At equal voltage both films then hold the same charge, 0.00216 e/Å$^2$ at 1 V, so leakage should be compared at equal voltage.

The model is a film between two identical metal electrodes at zero temperature. The barrier $\phi$ is measured from the emitter's Fermi level, the field in the oxide is uniform, and the oxide has one isotropic mass $m$. In-plane momentum is conserved. Image forces, traps, phonons, interface layers and roughness are left out.

### The exponent at zero bias

For an electron at the Fermi level moving straight across, the oxide dispersion gives $-\kappa^2/(2m)=-\phi$, so $\kappa=\sqrt{2m\phi}$. The amplitude decays as $e^{-\kappa d}$ and the probability as its square:
$$T\approx e^{-S_0},\qquad S_0=2d\sqrt{2m\phi}.$$

The decay constants are 0.5846 Å$^{-1}$ for SiO2 and 0.2499 Å$^{-1}$ for HfO2. Hence
$$S_0^{S}=2(0.5846)(10)=11.69,\qquad S_0^{H}=2(0.2499)(51)=25.49.$$
HfO2 is the weaker barrier per ångström by a factor 2.34, but it is 5.1 times thicker, and thickness wins. Inserting $d=\varepsilon/(4\pi C)$ shows the competition directly:
$$S_0=\frac{\varepsilon\sqrt{2m\phi}}{2\pi C}.$$
At fixed capacitance, the material enters the exponent through $\varepsilon\sqrt{m\phi}$. The exponents differ by 13.80, so the transmissions differ by $e^{13.80}\approx9.9\times10^5$.

### From transmission to current

This is not yet the current ratio, because electrons also arrive with in-plane momentum $k$ and with energies below the Fermi level. With a factor 2 for spin,
$$J=2\int\!\frac{d^2k}{(2\pi)^2}\int\!\frac{dk_z}{2\pi}\,v_z\,T\,(f_L-f_R).$$
Here $J$ is the magnitude of the current density, and $f_L$ and $f_R$ are the emitter and collector occupations. At fixed $k$, $v_z\,dk_z=dE$. Also $d^2k=2\pi k\,dk$. At zero temperature, $f_L-f_R=1$ in an energy window of width $V$ below the emitter Fermi level, where $V$ is the electron's energy drop across the oxide. Writing $s$ for the depth below that level,
$$J=\frac{1}{2\pi^2}\int_0^V ds\int k\,dk\;T(s,k).$$

Inside the oxide, the energy $-s$ equals the band edge $\phi-Vz/d$ plus $(k^2-\kappa^2)/(2m)$. Thus
$$\kappa^2(z)=2m\left(\phi+s-\frac{Vz}{d}\right)+k^2.$$
Define $u=k^2/(2m)$, so that $k\,dk=m\,du$. Then
$$\kappa^2(z)=2m\left(\phi+s+u-\frac{Vz}{d}\right),$$
and the transmission depends on $s$ and $u$ through their sum $w=s+u$. For a given $w$, the allowed $s$ runs from 0 to the smaller of $w$ and $V$. Therefore
$$J=\frac{m}{2\pi^2}\int_0^\infty dw\,\min(w,V)\,e^{-S(\phi+w,V)}.$$

Here $S(E,V)$ is the WKB exponent for a barrier of height $E$ at the emitter side. The prefactor contains the oxide mass; the electrode mass has dropped out. The infinite upper limit assumes that the electrodes supply every in-plane momentum that matters. For a band bottom 5 eV below the Fermi level and electrode mass 1, an explicit sum over states agrees with this formula to within 0.1%, both at zero bias (as $J/V$) and at 1 V. The assumption fails for electrodes with a small Fermi energy, such as a semiconductor accumulation or inversion layer, where both the in-plane momentum and the energy window are cut off by the electrode band.

### The low-bias conductance

For small $V$, $\min(w,V)$ may be replaced by $V$ and the exponent by its zero-bias value. With $E=\phi+w$, the conductance per area is
$$G=\frac{J}{V}=\frac{m}{2\pi^2}\int_\phi^\infty dE\,e^{-2d\sqrt{2mE}}.$$
Let $q=\sqrt{2mE}$, so $dE=q\,dq/m$. The mass cancels, and integration by parts gives
$$G=\frac{1}{2\pi^2}\int_{\kappa}^{\infty}q\,e^{-2dq}\,dq
=\frac{1}{2\pi^2}\left(\frac{\kappa}{2d}+\frac{1}{4d^2}\right)e^{-2\kappa d}.$$
Since $2\kappa d=S_0$, the bracket is $(1+S_0)/(4d^2)$, and
$$G=\frac{1+S_0}{8\pi^2d^2}\,e^{-S_0}.$$
To return to ordinary units, multiply by $e^2/\hbar$.

The prefactor counts the in-plane states that get through. For small $k$, $\sqrt{\kappa^2+k^2}\approx\kappa+k^2/(2\kappa)$, so the exponent grows by $dk^2/\kappa$. Transmission is thus confined to $k^2\lesssim\kappa/d=S_0/(2d^2)$. A thicker film accepts a narrower cone of directions when $\kappa$ is fixed.

The conductance ratio is
$$\frac{G_S}{G_H}=\left(\frac{d_H}{d_S}\right)^2\frac{1+S_0^S}{1+S_0^H}\,e^{S_0^H-S_0^S}.$$
Its prefactor is
$$(5.1)^2\,\frac{12.69}{26.49}=12.46,$$
so
$$\frac{G_S}{G_H}=12.46\times9.86\times10^5\approx1.2\times10^7.$$
For metal electrodes with a deep band, the exponentials alone miss a factor of about 12. This factor depends on the electrodes: with a band bottom only 0.1 eV below the Fermi level, a wave-equation sum over states gives about 3 for electrode mass 1 and about 1.7 for mass 0.26, and the leakage ratio at 1 V falls to $3$–$5\times10^4$. The conductances themselves are $3.27\times10^{-12}$ S/Å$^2$ for SiO2 and $2.66\times10^{-19}$ S/Å$^2$ for HfO2.

### What changes at 1 V

As long as $V<\phi$, the barrier remains positive throughout the film for every state in the integral. Its exponent is
$$S(E,V)=2\sqrt{2m}\int_0^d\sqrt{E-\frac{Vz}{d}}\,dz.$$
With $y=E-Vz/d$ and $dz=-(d/V)\,dy$, this becomes
$$S(E,V)=\frac{2d\sqrt{2m}}{V}\int_{E-V}^{E}\sqrt y\,dy
=\frac{4d\sqrt{2m}}{3V}\left[E^{3/2}-(E-V)^{3/2}\right].$$

For $V\ll\phi$, set $x=z/d$ and expand $\sqrt{1-Vx/\phi}\approx1-Vx/(2\phi)$. The average of $x$ is $1/2$, so
$$S(\phi,V)\approx S_0\left(1-\frac{V}{4\phi}\right).$$
The initial loss of exponent per unit bias is $S_0/(4\phi)$: 0.94 eV$^{-1}$ for SiO2 and 4.55 eV$^{-1}$ for HfO2. The same voltage costs HfO2 more because its $S_0$ is larger and its barrier is lower.

At 1 V the full formula gives $S=10.69$ for SiO2 and 20.16 for HfO2, losses of 1.00 and 5.33. If the exponents told the whole story, the advantage of HfO2 would shrink by $e^{5.33-1.00}\approx76$. The current integral gives a smaller reduction:

| Bias | SiO2/HfO2 leakage ratio |
|---|---|
| low-bias limit | $1.2\times10^7$ |
| 0.25 V | $1.0\times10^7$ |
| 0.50 V | $5.8\times10^6$ |
| 1.00 V | $9.4\times10^5$ |

The reduction from the low-bias limit to 1 V is a factor 13. The main reason for the difference is the factor $\min(w,V)$; a smaller part comes from the steeper fall of transmission with $w$ under bias. Near the Fermi level, write $S(\phi+w,V)\approx S(\phi,V)+\beta w$, where differentiation of $S(E,V)$ gives
$$\beta=\left.\frac{\partial S}{\partial E}\right|_{E=\phi}
=\frac{S_0}{V}\left(1-\sqrt{1-\frac V\phi}\right).$$
The remaining integral splits at $w=V$:
$$\int_0^V we^{-\beta w}dw+V\int_V^\infty e^{-\beta w}dw
=\frac{1-(1+\beta V)e^{-\beta V}}{\beta^2}+\frac{Ve^{-\beta V}}{\beta}
=\frac{1-e^{-\beta V}}{\beta^2}.$$
In the low-bias limit, with $\beta_0=S_0/(2\phi)$, the same integral is $V/\beta_0$. Relative to a linear extrapolation of the low-bias current, the supply of electrons is therefore reduced by approximately the factor
$$R=\frac{\beta_0\,(1-e^{-\beta V})}{\beta^2V}.$$

For HfO2 at 1 V, $\beta_0=25.49/2.8=9.1$ eV$^{-1}$ and $\beta=11.9$ eV$^{-1}$, so $R\approx0.065$. The contribution from depth $s$ falls as $e^{-\beta s}$, a factor $e$ every 0.08 eV, so widening the window beyond about 0.3 eV adds few useful carriers. For SiO2, $\beta_0=1.89$ eV$^{-1}$ and $\beta=2.07$ eV$^{-1}$, so $R\approx0.38$. The estimated loss of advantage is then $76\times0.065/0.38\approx13$, in agreement with the full integral. Each estimate of $R$ is about 11% below the value from the full integral (0.073 and 0.43); these errors cancel in the ratio.

The currents at 1 V are
$$J_S=3.8\times10^{-12}\ \text{A/Å}^2=3.8\times10^4\ \text{A/cm}^2,$$
$$J_H=4.0\times10^{-18}\ \text{A/Å}^2=0.040\ \text{A/cm}^2.$$
HfO2 still leaks nearly a million times less in this model. This figure should not be read as the gain of a real gate stack. If half the capacitance budget is taken by an interface layer (5 Å of SiO2 plus 25.5 Å of HfO2, same total capacitance), the same WKB sum gives a ratio of only about $9\times10^2$ to $6\times10^3$ at 1 V, depending on polarity. Here $V$ is the drop across the oxide, which in a transistor differs from the gate voltage; 1 V across 10 Å of SiO2 is 10 MV/cm, comparable with the breakdown field usually quoted for thick SiO2 films. A temperature of 300 K is a smaller correction: it raises $J_H$ by about 15% and $J_S$ by less than 1%.

The low-bias formula itself is safe when $V$ is small compared with both $1/\beta_0$, which controls the supply, and $4\phi/S_0$, which controls the exponent. Because the two electrodes are identical, reversing the voltage reverses the current without changing its size. Thus $J/V$ is even in $V$ and has no linear correction: to first order, the loss of supply and the gain in transmission cancel. The formula therefore fails only gradually; for both films it is about 4% too low at the first of these values and 15% too low at the second. For HfO2 these are 0.11 eV and 0.22 eV, so 1 V is well outside its range.

### Is it the material or the thickness?

Put both materials at 10 Å. The HfO2 exponent becomes $2(0.2499)(10)=5.00$, and its low-bias conductance is 381 times that of SiO2 in WKB (339 times from the wave equation). HfO2 is thus the leakier material at this equal thickness. Its benefit comes from the permittivity, which allows a thicker film at the same capacitance.

Equal exponents would require
$$d_H=d_S\sqrt{\frac{m_S\phi_S}{m_H\phi_H}}
=10\sqrt{\frac{0.42\times3.1}{0.17\times1.4}}=23.4\ \text{Å}.$$
At that thickness the factors $(1+S_0)e^{-S_0}$ match, but the factor $1/d^2$ still leaves HfO2 with a conductance $2.34^2\approx5.5$ times lower. Equal conductance therefore occurs in a thinner film, at 20.3 Å. The 51 Å allowed by the capacitance condition is far beyond this break-even point.

### How far to trust WKB here

The leading WKB form sets the interface matching factors to 1. For a thick rectangular barrier at $k=0$ they can be found by matching $\psi$ and $\psi'/m$. Let $v$ be the electron velocity in the electrodes and $\nu=\kappa/m$ in the oxide.

At the entrance, an incident wave of unit amplitude gives $1+r=t_1$ and $iv(1-r)=-\nu t_1$. Eliminating $r$ gives $t_1=2/(1+i\nu/v)$. At the exit, a decaying wave of unit amplitude gives $1+r'=t_2$ and $-\nu(1-r')=ivt_2$, hence $t_2=2/(1-iv/\nu)$. Neglecting repeated reflections, whose relative amplitude is of order $e^{-S_0}$,
$$T\approx|t_1|^2|t_2|^2e^{-S_0}
=\frac{16v^2\nu^2}{(v^2+\nu^2)^2}\,e^{-S_0}.$$

For electrode mass 1 and a band depth of 5 eV, $v^2$ and $\nu^2$ are in the ratio of 5 eV to $\phi/m$. The latter is 7.4 eV for SiO2 and 8.2 eV for HfO2. These similar values give similar factors, 3.9 and 3.8.

A solution of the effective-mass wave equation, summed over in-plane momentum, raises the low-bias conductances above WKB by factors of 3.62 for SiO2 and 3.68 for HfO2. At 1 V the factors are 3.63 and 3.67. The absolute WKB currents are thus too low by more than a factor of three within this electrode model, whereas the ratios barely move: $1.21\times10^7$ at low bias and $9.3\times10^5$ at 1 V.

The input parameters matter more for the ratio. Since $S_0\propto\sqrt\phi$, a small barrier change $\delta\phi$ shifts the exponent by $S_0\,\delta\phi/(2\phi)$. Lowering the HfO2 barrier by 0.1 eV removes about 0.91 from its zero-bias exponent and raises its transmission by a factor of about 2.5; its current at 1 V rises by a factor 3. The mass matters as much: HfO2 masses of 0.11 and 0.22 instead of 0.17 give leakage ratios of $1.8\times10^4$ and $1.5\times10^7$ at 1 V.

The bias formula also has a definite limit. Once $V>\phi$, an electron at the Fermi level leaves the barrier inside the oxide, and the integral over $y$ must stop at zero:
$$S(\phi,V)=\frac{4d\sqrt{2m}}{3V}\,\phi^{3/2}\qquad(V>\phi).$$
This is the Fowler–Nordheim regime. HfO2 enters it at 1.4 V and SiO2 at 3.1 V, so the table should not be extrapolated past 1.4 V. Conduction through traps is a separate channel; where it is present, the direct-tunnelling current found here does not give the total leakage.

The numerical output below lists the values behind these comparisons.

## Computed results

```
Electrode band depth for wave test: 5.0 eV
SiO2 thickness: 10.0 angstrom
SiO2 barrier: 3.10 eV
SiO2 mass: 0.42 electron masses
SiO2 relative permittivity: 3.90 (no unit)
SiO2 charge at 1 V: 0.00216 e/angstrom^2
SiO2 decay constant: 0.5846 1/angstrom
SiO2 exponent at 0 V: 11.692 (no unit)
SiO2 exponent at 1 V: 10.691 (no unit)
SiO2 initial exponent loss S0/(4 phi): 0.943 1/eV
SiO2 WKB transmission at 0 V: 8.364e-06 (no unit)
SiO2 WKB conductance: 3.272e-12 S/angstrom^2
SiO2 WKB current at 1 V: 3.787e-12 A/angstrom^2 = 3.787e+04 A/cm^2
SiO2 wave/WKB conductance: 3.618 (no unit)
SiO2 wave/WKB current at 1 V: 3.632 (no unit)
HfO2 thickness: 51.0 angstrom
HfO2 barrier: 1.40 eV
HfO2 mass: 0.17 electron masses
HfO2 relative permittivity: 19.89 (no unit)
HfO2 charge at 1 V: 0.00216 e/angstrom^2
HfO2 decay constant: 0.2499 1/angstrom
HfO2 exponent at 0 V: 25.493 (no unit)
HfO2 exponent at 1 V: 20.160 (no unit)
HfO2 initial exponent loss S0/(4 phi): 4.552 1/eV
HfO2 WKB transmission at 0 V: 8.480e-12 (no unit)
HfO2 WKB conductance: 2.663e-19 S/angstrom^2
HfO2 WKB current at 1 V: 4.029e-18 A/angstrom^2 = 4.029e-02 A/cm^2
HfO2 wave/WKB conductance: 3.676 (no unit)
HfO2 wave/WKB current at 1 V: 3.672 (no unit)
Exponent difference at 0 V: 13.802 (no unit)
Transmission ratio SiO2/HfO2 at 0 V: 9.863e+05 (no unit)
Conductance prefactor ratio SiO2/HfO2: 12.460 (no unit)
WKB conductance ratio SiO2/HfO2: 1.229e+07 (no unit)
WKB current ratio SiO2/HfO2 at 0.25 V: 1.006e+07 (no unit)
WKB current ratio SiO2/HfO2 at 0.50 V: 5.811e+06 (no unit)
WKB current ratio SiO2/HfO2 at 1.00 V: 9.399e+05 (no unit)
Wave conductance ratio SiO2/HfO2: 1.210e+07 (no unit)
Wave current ratio SiO2/HfO2 at 1 V: 9.297e+05 (no unit)
WKB advantage lost from 0 to 1 V, factor: 13.1 (no unit)
HfO2 thickness for equal exponent: 23.39 angstrom
HfO2 thickness for equal transmission, wave: 23.34 angstrom
HfO2 thickness for equal conductance, WKB: 20.30 angstrom
HfO2 thickness for equal conductance, wave: 20.25 angstrom
Conductance HfO2/SiO2, both 10 angstrom, WKB: 381.3 (no unit)
Conductance HfO2/SiO2, both 10 angstrom, wave: 339.0 (no unit)
```
